\section{Inferring the stretch of an absorbing layer from its diffraction orders}

\subsection{The readings}

A periodic model of an EUV mask absorber is illuminated at a vacuum wavelength $\lambda$ of 13.5 nm. The absorber lines run along $y$ and repeat along $x$ with pitch $p$ of 56 nm. The incident wave lies in the $xz$ plane at 6 degrees from the normal, with positive $x$ component of its wave vector. The axis $z$ points from the mask into the vacuum above it. There the computational cell ends in a perfectly matched layer, $0<z<L$, backed by a perfect conductor at $z=L$. Its thickness $L$ is 10 nm. Inside the layer the coordinate $z$ is stretched by a uniform complex factor
\begin{equation}
 s=s_1+i s_2,\qquad s_1>0,\quad s_2>0,
\end{equation}
whose two parts are unknown. The time factor is $\exp(-i\omega t)$.

The incident wave is launched downward from a plane between the mask and the layer. Above that plane the field consists of the diffracted orders travelling or decaying upward and of whatever the layer sends back. For order $m$ let $R_m$ be the ratio of the returned amplitude to the upward amplitude, both referred to the entrance plane $z=0$. The readings below were made for this exercise and are rounded to two significant figures. The last column is half a unit of the last printed digit, called $h_m$.

\begin{center}
\begin{tabular}{rll}
\hline
$m$ & $|R_m|$ & $h_m$\\
\hline
$0$ & 2.4 × 10⁻⁴ & 5 × 10⁻⁶\\
$2$ & 0.0011 & 5 × 10⁻⁵\\
$3$ & 0.0091 & 5 × 10⁻⁵\\
$-4$ & 0.014 & 5 × 10⁻⁴\\
$4$ & 0.0052 & 5 × 10⁻⁵\\
$-5$ & 0.0016 & 5 × 10⁻⁵\\
$5$ & 7.4 × 10⁻⁶ & 5 × 10⁻⁸\\
\hline
\end{tabular}
\end{center}

The task is to find $s_1$ and $s_2$, to attach errors to them, and to predict what the same layer does when the pitch is changed. The model treats the fields as continuous functions of position, so that $R_m$ stems from the conductor behind a finite layer and from no discretisation.

\subsection{The return of one order}

With $k_0=2\pi/\lambda$, periodicity fixes the transverse wave number of order $m$:
\begin{equation}
 k_{x,m}=k_0 u_m,\qquad u_m=\sin\theta+\frac{m\lambda}{p}.
\end{equation}
The vertical wave number is
\begin{equation}
 k_{z,m}=
 \begin{cases}
 k_0\sqrt{1-u_m^2}, & |u_m|<1 \quad\text{(propagating)},\\[2pt]
 i\kappa_m,\quad \kappa_m=k_0\sqrt{u_m^2-1}, & |u_m|>1\quad\text{(evanescent)}.
 \end{cases}
\end{equation}
This choice makes $\exp(ik_{z,m}z)$ travel or decay upward. The layer and the vacuum below it are uniform along $x$, so each order is returned into itself. The refractive index and the profile of the absorber set the upward amplitudes but cancel from the ratios $R_m$.

Take the electric field along $y$. In the layer $\partial_z$ is replaced by $s^{-1}\partial_z$, and the field $E$ of one order obeys
\begin{equation}
 \frac{1}{s^2}\frac{d^2E}{dz^2}+k_{z,m}^2E=0 .
\end{equation}
For $k_{z,m}\neq0$, and with the order index dropped from the amplitudes, the solutions are
\begin{align}
 E&=a\,e^{ik_{z,m}z}+b\,e^{-ik_{z,m}z}, & z&<0,\\
 E&=A\,e^{ik_{z,m}sz}+B\,e^{-ik_{z,m}sz}, & 0&<z<L .
\end{align}
At $z=0$ the tangential fields are continuous. These are $E$ itself and a magnetic component proportional to $dE/dz$ in the vacuum and to $s^{-1}dE/dz$ in the layer. The factor $s^{-1}$ cancels the $s$ brought down by the derivative, which leaves
\begin{equation}
 a+b=A+B,\qquad a-b=A-B .
\end{equation}
Hence $A=a$ and $B=b$: the entrance plane returns nothing. The conductor demands $E(L)=0$, so that
\begin{equation}
 R_m=\frac{b}{a}=-e^{2ik_{z,m}sL},\qquad
 |R_m|=e^{-2L\,\mathrm{Im}(k_{z,m}s)} .
\end{equation}
For a real $k_{z,m}$ the imaginary part is $k_{z,m}s_2$. For $k_{z,m}=i\kappa_m$ it is $\kappa_m s_1$. Therefore
\begin{equation}
 |R_m|=
 \begin{cases}
 e^{-2k_{z,m}s_2L}, & \text{propagating},\\
 e^{-2\kappa_m s_1L}, & \text{evanescent}.
 \end{cases}
\end{equation}
If the magnetic field lies along $y$ instead, the conductor sets its stretched derivative to zero. This changes the sign of $R_m$ and leaves its modulus as it stands.

\subsection{What the readings determine}

Define the dimensionless quantities
\begin{equation}
 x_m=2|k_{z,m}|L,\qquad y_m=-\ln|R_m| .
\end{equation}
The inverse problem is then two straight lines through the origin:
\begin{equation}
 y_m=s_2x_m\ \ (|u_m|<1),\qquad y_m=s_1x_m\ \ (|u_m|>1).
\end{equation}
Moduli of propagating orders carry no information on $s_1$, and moduli of evanescent orders carry none on $s_2$. Both kinds of order are needed. Furthermore, $R_m$ is unchanged when $L$ is multiplied by a positive number and $s$ is divided by it. The readings thus fix the products $s_1L$ and $s_2L$, and the stated thickness is what turns these into $s_1$ and $s_2$.

At the given pitch and angle, orders $0$, $2$, $3$ and $-4$ propagate, while $4$, $-5$ and $5$ are evanescent. Each reading gives its own estimate $y_m/x_m$. The last column anticipates the standard error derived in the next subsection.

\begin{center}
\begin{tabular}{rllll}
\hline
$m$ & $|k_{z,m}|/k_0$ & part & $y_m/x_m$ & standard error\\
\hline
$0$ & 0.995 & $s_2$ & 0.9003 & 0.0013\\
$2$ & 0.810 & $s_2$ & 0.9037 & 0.0035\\
$3$ & 0.561 & $s_2$ & 0.8998 & 0.0006\\
$-4$ & 0.511 & $s_2$ & 0.8979 & 0.0043\\
$4$ & 0.377 & $s_1$ & 1.4974 & 0.0016\\
$-5$ & 0.460 & $s_1$ & 1.5027 & 0.0042\\
$5$ & 0.846 & $s_1$ & 1.5001 & 0.0005\\
\hline
\end{tabular}
\end{center}

\subsection{From errors in the readings to errors in the stretch}

Let a reading be $|R_m|(1+\varepsilon_m)$ with a small relative error $\varepsilon_m$. To first order its negative logarithm is
\begin{equation}
 y_m=s_jx_m-\varepsilon_m ,
\end{equation}
where $j=2$ for propagating and $j=1$ for evanescent orders. Rounding errors are modelled as independent and uniformly distributed between $-h_m$ and $h_m$. Their variance is
\begin{equation}
 \frac{1}{2h_m}\int_{-h_m}^{h_m}t^2\,dt=\frac{h_m^2}{3},
 \qquad\text{so}\qquad
 \sigma_m=\frac{h_m}{\sqrt3\,|R_m|}
\end{equation}
is the standard deviation of $\varepsilon_m$, evaluated with the printed $|R_m|$. A single order gives $s_j$ with standard error $\sigma_m/x_m$.

To combine the orders of one kind, minimise
\begin{equation}
 \chi^2(s_j)=\sum_m w_m\,(y_m-s_jx_m)^2,\qquad w_m=\frac{1}{\sigma_m^2}.
\end{equation}
Setting the derivative with respect to $s_j$ to zero gives
\begin{equation}
 \hat s_j=\frac{\sum_m w_mx_my_m}{\sum_m w_mx_m^2}.
\end{equation}
Inserting $y_m=s_jx_m-\varepsilon_m$, with the weights held fixed, shows how the data errors carry through:
\begin{equation}
 \hat s_j-s_j=-\frac{\sum_m w_mx_m\varepsilon_m}{\sum_m w_mx_m^2}.
\end{equation}
Since the errors are independent and $w_m^2\sigma_m^2=w_m$,
\begin{equation}
 \operatorname{var}(\hat s_j)
 =\frac{\sum_m w_m^2x_m^2\sigma_m^2}{\left(\sum_m w_mx_m^2\right)^2}
 =\frac{1}{\sum_m w_mx_m^2}.
\end{equation}
The readings yield
\begin{center}
$\hat s_1$ = 1.4999 with standard error 0.0005,\\
$\hat s_2$ = 0.8999 with standard error 0.0005.
\end{center}
The share of order $m$ in the information on $s_j$ is $w_mx_m^2$ divided by the sum of such terms. It is 0.79 for order $3$ in the case of $s_2$ and 0.90 for order $5$ in the case of $s_1$.

An error in the stated thickness acts differently. Because the products $s_jL$ are what the data fix, a relative error $\delta L/L$ shifts both parts of $s$ by the relative amount $-\delta L/L$ to first order. Averaging over more orders does not reduce this shift.

\subsection{A check without linearisation}

The logarithm is monotonic, so a rounded reading confines $s_j$ to an interval without any expansion:
\begin{equation}
 -\frac{\ln(|R_m|+h_m)}{x_m}\le s_j\le-\frac{\ln(|R_m|-h_m)}{x_m}.
\end{equation}
If the model holds, all intervals for one part of $s$ must overlap. Their intersection is 1.4993 to 1.5001 for $s_1$ and 0.8987 to 0.9008 for $s_2$. Neither intersection is empty, so one complex stretch reproduces all seven readings to their printed digits. Both least-squares values lie inside.

\subsection{Which order is most informative}

The answer depends on the kind of error. If every order has the same relative error $\sigma$, the standard error $\sigma/x_m$ falls as $x_m$ grows, and the order with the largest $|k_{z,m}|$ serves best. If every amplitude instead carries the same absolute error $\eta$, then $\sigma_m=\eta/|R_m|=\eta\,e^{s_jx_m}$, and the error of the single-order estimate is
\begin{equation}
 \delta s_j=\eta\,\frac{e^{s_jx_m}}{x_m},\qquad
 \frac{d(\delta s_j)}{dx_m}=\eta\,\frac{(s_jx_m-1)\,e^{s_jx_m}}{x_m^2}.
\end{equation}
The derivative passes from negative to positive at $x_m=1/s_j$. Among the orders that determine $s_j$, the best is then the one with the smallest $e^{s_jx_m}/x_m$. As a function of continuous $x_m$ this expression has its minimum where $|R_m|=1/e$. A strongly absorbed order is a poor probe under an absolute error, since its relative error $\eta/|R_m|$ grows exponentially with $x_m$. An order near cutoff is also poor, since $x_m$ is small and $|R_m|$ hardly depends on $s$.

\subsection{Prediction near cutoff}

For $m>0$ the order reaches cutoff, $u_m=1$, at the pitch
\begin{equation}
 p_c=\frac{m\lambda}{1-\sin\theta}.
\end{equation}
Let $p=p_c+\delta$. Then
\begin{equation}
 1-u_m=m\lambda\left(\frac1{p_c}-\frac1p\right)=\frac{m\lambda\,\delta}{p_c\,p},
\end{equation}
while $1+u_m$ tends to $2$. Hence $|1-u_m^2|$ approaches $2m\lambda|\delta|/p_c^2$, and to leading order in $\delta$
\begin{equation}
 -\ln|R_m|\simeq\frac{4\pi s_jL}{p_c}\sqrt{\frac{2m|\delta|}{\lambda}},
 \qquad
 j=\begin{cases}2,&\delta>0,\\1,&\delta<0.\end{cases}
\end{equation}
The exponent vanishes as the square root of the distance from cutoff, on both sides. For any finite $s$ and $L$, $|R_m|$ therefore tends to $1$ and the layer fails for that order.

For $m=4$ the cutoff pitch is 60.3 nm. Let the pitch of the mask model be changed to 60 nm, with the wavelength, angle and layer kept. Order $4$ is then evanescent with $\kappa_4/k_0$ equal to 0.0953. The full expression, with the inferred $s_1$, predicts
\begin{center}
$|R_4|$ = 0.264.
\end{center}
Its error follows from $\delta|R_4|=-x_4|R_4|\,\delta s_1$ and amounts to 1 × 10⁻⁴. At the original pitch the same order returned 0.0052.

To bring this return down to a tolerance $\tau$ at the same stretch, the layer needs the thickness
\begin{equation}
 L_\tau=\frac{\ln(1/\tau)}{2\kappa_4s_1}.
\end{equation}
For $\tau$ equal to 0.001 this is 51.9 nm, against the 10 nm in use. The required thickness grows without bound as $\kappa_4$ tends to zero. A vacuum gap of height $d$ between the mask and the layer multiplies the return seen at the mask by $e^{-2\kappa_4d}$, from one passage up and one down. This factor also tends to $1$ at cutoff, so a fixed gap does not remove the failure.